# Parallel-Band Absorption in Nearly Free Electron Metals and the Aluminium Peaks: a numerical check

```python
"""Parallel-band absorption of a nearly-free-electron metal.

Result under test: for n_planes equivalent Bragg planes with reciprocal vector
length G and potential coefficient V, the interband conductivity is
    sigma(E) = n_planes e^2 G / (24 pi hbar) / (x sqrt(x^2 - 1)),  x = E / (2|V|),
zero below x = 1, valid while the Fermi sphere cuts the plane in an open ring.
E is the photon energy (eV), lengths are in nm, conductivities in S/cm.
Past ring closure the law is multiplied by the factor in ring_factor.
Parameters are rough values in the regime of aluminium.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

C = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m in eV nm^2
Q = sc.e**2 / sc.hbar * 1e7                  # e^2/hbar per nm, in S/cm
a = 0.405                                    # cubic lattice constant, nm
electrons = 3                                # conduction electrons per atom
gamma = 0.05                                 # Lorentzian half-width, eV
temperature = 300.0                          # K
unit = 2 * np.pi / a
density = 4 * electrons / a**3               # nm^-3
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
E_fermi = C * k_fermi**2 / 2
# name: (G length, V, number of equivalent planes)
families = {"200": (2 * unit, 0.75, 6), "111": (np.sqrt(3) * unit, 0.25, 8)}


def prefactor(G, n_planes):
    return n_planes * Q * G / (24 * np.pi)


def ring_margin(E, G, V):
    """Fermi energy minus mean band energy at the ring centre."""
    eps = C * G**2 / 8
    return E_fermi - eps - (E**2 - 4 * V**2) / (16 * eps)


def ring_factor(E, G, V):
    W = ring_margin(E, G, V)
    return np.where(W > E / 2, 1.0, np.clip((W + E / 2) / E, 0.0, None))


def law_weight(E1, E2, G, V, n_planes):
    """Integral of the derived law over photon energy, using x = 1/cos(phi)."""
    E0 = 2 * abs(V)
    phi1 = np.arccos(E0 / max(E1, E0))
    phi2 = np.arccos(E0 / E2)
    integral = quad(lambda p: float(ring_factor(E0 / np.cos(p), G, V)),
                    phi1, phi2)[0]
    return prefactor(G, n_planes) * E0 * integral


def two_wave_states(G, V):
    """Diagonalize the two-wave matrix and count allowed states explicitly."""
    n_q, q_max = 40000, 3.6
    dq = 2 * q_max / n_q
    q = -q_max + dq * (np.arange(n_q) + 0.5)
    k1, k2 = q + G / 2, q - G / 2
    H = np.empty((n_q, 2, 2))
    H[:, 0, 0], H[:, 1, 1] = C * k1**2 / 2, C * k2**2 / 2
    H[:, 0, 1] = H[:, 1, 0] = V
    energy, vec = np.linalg.eigh(H)
    moment = vec[:, 0, 0] * vec[:, 0, 1] * k1 + vec[:, 1, 0] * vec[:, 1, 1] * k2
    ds = 300.0 / 60000                       # grid in squared in-plane wavevector
    levels = C / 2 * ds * (np.arange(60000) + 0.5)
    count = (np.searchsorted(levels, E_fermi - energy[:, 0])
             - np.searchsorted(levels, E_fermi - energy[:, 1]))
    gap = energy[:, 1] - energy[:, 0]
    weight = (np.pi * Q * C**2 * moment**2 / gap * np.pi * ds * count * dq
              * 2 / (2 * np.pi)**3)
    return gap, weight


def broadened_law(E, G, V, n_planes, width, n_phi=20000):
    """Law convolved with a Lorentzian of half-width 'width'."""
    E0 = 2 * abs(V)
    dphi = np.pi / 2 / n_phi
    source = E0 / np.cos(dphi * (np.arange(n_phi) + 0.5))
    strength = prefactor(G, n_planes) * E0 * dphi * ring_factor(source, G, V)
    return np.array([np.sum(strength * width / np.pi
                            / ((e - source)**2 + width**2)) for e in E])


def zone_transitions(coefficient, n_points=90000, n_bands=6):
    """Fifteen plane waves, quasi-random points in one octant of the fcc zone."""
    root = brentq(lambda t: t**4 - t - 1, 1, 2)
    step = root ** -np.arange(1.0, 4.0)
    k = (0.5 + np.arange(1, n_points + 1)[:, None] * step) % 1.0
    k = k[k.sum(axis=1) < 1.5]
    r = range(-2, 3)
    Gs = np.array([(x, y, z) for x in r for y in r for z in r
                   if x % 2 == y % 2 == z % 2 and x*x + y*y + z*z <= 4])
    assert len(Gs) == 15
    potential = np.array([[coefficient(g - h) for h in Gs] for g in Gs], float)
    energies, moments = [], []
    diag = np.arange(15)
    for start in range(0, len(k), 5000):
        waves = k[start:start + 5000, None, :] + Gs[None, :, :]
        H = np.repeat(potential[None], len(waves), axis=0)
        H[:, diag, diag] += C * unit**2 / 2 * np.sum(waves**2, axis=2)
        w, v = np.linalg.eigh(H)
        v = v[:, :, :n_bands]
        vt = np.transpose(v, (0, 2, 1))
        p2 = sum((vt @ (waves[:, :, i, None] * v))**2 for i in range(3))
        energies.append(w[:, :n_bands])
        moments.append(p2)
    energies, moments = np.concatenate(energies), np.concatenate(moments)
    fermi = np.sort(energies.ravel())[int(electrons / 2 * len(k))]
    gaps, weights = [], []
    for i in range(n_bands):
        for j in range(i + 1, n_bands):
            ok = (energies[:, i] < fermi) & (energies[:, j] > fermi)
            gap = energies[ok, j] - energies[ok, i]
            gaps.append(gap)
            weights.append(np.pi * Q * C**2 * unit**2 * moments[ok, i, j] / gap
                           * 2 / (a**3 / 4 * len(k)) / 3)
    return np.concatenate(gaps), np.concatenate(weights), fermi


# Two-wave diagonalization against the derived law, in energy windows
print("INPUT (rough aluminium regime)")
print(f"lattice constant {a:.3f} nm, electrons per atom {electrons}")
print(f"Fermi wavevector {k_fermi:.2f} nm^-1, Fermi energy {E_fermi:.2f} eV")
print(f"half-width gamma {gamma:.3f} eV, temperature {temperature:.0f} K")
kT = sc.k * temperature / sc.e
closing = {}
for name, (G, V, n_planes) in families.items():
    E0 = 2 * abs(V)
    gap, weight = two_wave_states(G, V)
    weight = weight * n_planes / 2 / 3       # pairs of planes, cubic average
    closing[name] = brentq(lambda E: ring_margin(E, G, V) - E / 2, E0, 15)
    print(f"PLANES {name}: |V| {abs(V):.2f} eV, G {G:.2f} nm^-1, number {n_planes}")
    print(f"  free energy at G/2 {C * G**2 / 8:.2f} eV")
    print(f"  edge 2|V| {E0:.2f} eV, smallest gap found {gap.min():.4f} eV")
    print(f"  prefactor {prefactor(G, n_planes):.0f} S/cm")
    print(f"  ring closes at photon energy {closing[name]:.2f} eV")
    assert abs(gap.min() - E0) < 1e-4
    windows = [(0.0, 1.05 * E0), (1.05 * E0, 2 * E0), (6.0, 7.0), (9.0, 10.0)]
    for E1, E2 in windows[:3]:
        direct = weight[(gap > E1) & (gap < E2)].sum()
        derived = law_weight(E1, E2, G, V, n_planes)
        print(f"  weight {max(E1, E0):.3f}-{E2:.3f} eV: direct {direct:.1f}, "
              f"law {derived:.1f} S eV/cm")
        assert abs(direct / derived - 1) < 0.01   # grid error at window ends
    near = weight[gap < 1.0025 * E0].sum()
    far = weight[gap < 1.01 * E0].sum()
    print(f"  edge weight ratio for 4 times the distance {far / near:.3f}")
    assert abs(far / near - 2) < 0.04        # square-root growth of the weight
    # Thermal occupation leaves the area of an open ring unchanged
    de = 1e-4
    in_plane = de * (np.arange(200000) + 0.5)
    W = ring_margin(E0, G, V)
    thermal = de * np.sum(expit((W + E0 / 2 - in_plane) / kT)
                          - expit((W - E0 / 2 - in_plane) / kT))
    assert abs(thermal / E0 - 1) < 1e-4
    print(f"  ring inner edge above band bottom: {(W - E0 / 2) / kT:.0f} kT")
assert closing["200"] < 6.0                  # a tested window lies past closure

# Lorentzian broadening: position and height of the peak for small width
G, V, n_planes = families["200"]
small = 0.001 * 2 * V
shift = np.arange(0.3, 0.9, 0.002)
curve = broadened_law(2 * V + shift * small, G, V, n_planes, small)
best_shift = shift[np.argmax(curve)]
height_rule = (np.sqrt(3) / 2)**1.5
height_ratio = curve.max() / (prefactor(G, n_planes) * np.sqrt(V / small))
print("BROADENED EDGE, small width")
print(f"peak shift / gamma {best_shift:.3f}, 1/sqrt(3) {1 / np.sqrt(3):.3f}")
print(f"height factor {height_ratio:.3f}, rule {height_rule:.3f}")
assert abs(best_shift - 1 / np.sqrt(3)) < 0.02
assert abs(height_ratio / height_rule - 1) < 0.02

# Whole-zone calculation with a single pair of planes: checks state counting
gap1, weight1, _ = zone_transitions(
    lambda d: V if abs(d[0]) == 2 and d[1] == 0 and d[2] == 0 else 0.0)
zone_weight = weight1[(gap1 > 1.49) & (gap1 < 2.5)].sum()
pair_weight = law_weight(1.49, 2.5, G, V, 2)
print("ONE PAIR OF (200) PLANES, whole zone, 1.5-2.5 eV")
print(f"zone sum {zone_weight:.0f}, law {pair_weight:.0f} S eV/cm")
assert abs(zone_weight / pair_weight - 1) < 0.10   # sampling noise of some percent

# All planes together: size of the coupling that the two-wave law neglects
V200, V111 = families["200"][1], families["111"][1]
gap_all, weight_all, fermi_all = zone_transitions(
    lambda d: {3: V111, 4: V200}.get(int(d @ d), 0.0))
E = np.arange(0.20, 3.0, 0.01)
full = np.array([np.sum(weight_all * gamma / np.pi
                        / ((e - gap_all)**2 + gamma**2)) for e in E])
parts = {name: broadened_law(E, *f, gamma) for name, f in families.items()}
law_sum = parts["200"] + parts["111"]
tau = sc.hbar / (2 * gamma * sc.e)
print("PEAKS WITH gamma, two-wave law and fifteen waves")
print(f"Fermi energy with fifteen waves {fermi_all:.2f} eV")
found = {}
for name, low, high in (("200", 1.2, 2.2), ("111", 0.3, 1.0)):
    window = (E > low - 1e-9) & (E < high + 1e-9)
    Ew = E[window]
    peak_single = Ew[np.argmax(parts[name][window])]
    peak_sum = Ew[np.argmax(law_sum[window])]
    peak_full = Ew[np.argmax(full[window])]
    found[name] = (peak_single, peak_sum, peak_full)
    omega = peak_single * sc.e / sc.hbar
    drude = (density * 1e27 * sc.e**2 * tau / sc.m_e
             / (1 + (omega * tau)**2) / 100)
    print(f"{name}: law peak {peak_single:.2f} eV, "
          f"height {parts[name][window].max():.0f} S/cm")
    print(f"  both families summed: {peak_sum:.2f} eV, "
          f"{law_sum[window].max():.0f} S/cm")
    print(f"  fifteen waves, maximum in {low:.1f}-{high:.1f} eV: "
          f"{peak_full:.2f} eV, {full[window].max():.0f} S/cm")
    print(f"  Drude term with full free-electron weight, hbar/tau {2 * gamma:.2f} eV: {drude:.0f} S/cm")
    assert abs(peak_single - 2 * families[name][1]) < 2 * gamma
assert abs(found["200"][2] - found["200"][1]) < 0.2
print("fifteen-wave / summed-law conductivity (S/cm) at chosen energies")
for e in (0.3, 0.5, 0.7, 1.0, 1.5, 2.0, 2.5):
    i = int(np.argmin(abs(E - e)))
    print(f"  {e:.1f} eV: {full[i]:.0f} / {law_sum[i]:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUT (rough aluminium regime)
lattice constant 0.405 nm, electrons per atom 3
Fermi wavevector 17.49 nm^-1, Fermi energy 11.65 eV
half-width gamma 0.050 eV, temperature 300 K
PLANES 200: |V| 0.75 eV, G 31.03 nm^-1, number 6
  free energy at G/2 9.17 eV
  edge 2|V| 1.50 eV, smallest gap found 1.5000 eV
  prefactor 6010 S/cm
  ring closes at photon energy 4.69 eV
  weight 1.500-1.575 eV: direct 2792.4, law 2793.3 S eV/cm
  weight 1.575-3.000 eV: direct 6648.6, law 6647.5 S eV/cm
  weight 6.000-7.000 eV: direct 278.8, law 278.9 S eV/cm
  edge weight ratio for 4 times the distance 1.998
  ring inner edge above band bottom: 67 kT
PLANES 111: |V| 0.25 eV, G 26.87 nm^-1, number 8
  free energy at G/2 6.88 eV
  edge 2|V| 0.50 eV, smallest gap found 0.5000 eV
  prefactor 6940 S/cm
  ring closes at photon energy 8.30 eV
  weight 0.500-0.525 eV: direct 1074.4, law 1075.2 S eV/cm
  weight 0.525-1.000 eV: direct 2559.6, law 2558.6 S eV/cm
  weight 6.000-7.000 eV: direct 41.4, law 41.4 S eV/cm
  edge weight ratio for 4 times the distance 1.990
  ring inner edge above band bottom: 175 kT
BROADENED EDGE, small width
peak shift / gamma 0.576, 1/sqrt(3) 0.577
height factor 0.805, rule 0.806
ONE PAIR OF (200) PLANES, whole zone, 1.5-2.5 eV
zone sum 2920, law 2787 S eV/cm
PEAKS WITH gamma, two-wave law and fifteen waves
Fermi energy with fifteen waves 11.56 eV
200: law peak 1.53 eV, height 18026 S/cm
  both families summed: 1.53 eV, 18866 S/cm
  fifteen waves, maximum in 1.2-2.2 eV: 1.51 eV, 16002 S/cm
  Drude term with full free-electron weight, hbar/tau 0.10 eV: 1425 S/cm
111: law peak 0.52 eV, height 11275 S/cm
  both families summed: 0.53 eV, 11378 S/cm
  fifteen waves, maximum in 0.3-1.0 eV: 0.48 eV, 7167 S/cm
  Drude term with full free-electron weight, hbar/tau 0.10 eV: 11949 S/cm
fifteen-wave / summed-law conductivity (S/cm) at chosen energies
  0.3 eV: 2141 / 836
  0.5 eV: 6925 / 10204
  0.7 eV: 3158 / 5312
  1.0 eV: 2030 / 2436
  1.5 eV: 15813 / 16811
  2.0 eV: 5268 / 5661
  2.5 eV: 2258 / 3065
ALL CHECKS PASSED
```
